# When evanescent waves carry current through a gate barrier: a numerical check

```python
"""
Result under test: in a barrier, psi = A exp(kappa x) + B exp(-kappa x) carries
    J = (2 hbar kappa / m_b) Im(A B*),
so one evanescent wave carries no current, while two do if A/B is not real.
For an outgoing wave behind the barrier the phase of A/B is 2 arctan(gamma2).
Symbols: kappa decay constant, m_b barrier mass, d thickness,
gamma_i = k_i m_b / (kappa m_i) for emitter (1) and collector (2),
T transmission probability. Lengths in nm, energies in eV, masses in m0.
Energies are counted from the silicon conduction-band edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

C = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 2 m0/hbar^2, 1/(eV nm^2)
SPEED = const.hbar / const.m_e * 1e9                  # hbar/m0 times 1/nm, in m/s

# Chosen round parameters, roughly those of a silicon/HfO2/metal stack
energy, offset, m_b, d = 0.1, 1.5, 0.2, 2.0
m_si, m_gate, gate_bottom = 0.92, 1.0, -4.9
beam_density = 1e25                                  # 1/m^3


def march(layers, E, slope):
    """Integrate psi' = m chi, chi' = C (V-E) psi back from the exit, psi=1 there.
    Each layer is (thickness, V at left, V at right, mass)."""
    y = np.array([1.0, slope], dtype=complex)
    for width, v_left, v_right, mass in reversed(layers):
        def rhs(x, y):
            v = v_left + (v_right - v_left) * x / width
            return np.array([mass * y[1], C * (v - E) * y[0]])
        sol = solve_ivp(rhs, (width, 0), y, method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        y = sol.y[:, -1]
    return y


def transmit(layers, E=energy, bottom=gate_bottom, m_in=m_si):
    """Return T and the transmitted amplitude for unit incident amplitude."""
    k_in, k_out = np.sqrt(C * m_in * E), np.sqrt(C * m_gate * (E - bottom))
    psi, chi = march(layers, E, 1j * k_out / m_gate)
    incident = (psi + chi * m_in / (1j * k_in)) / 2
    return (k_out / m_gate) / (k_in / m_in) / abs(incident)**2, 1 / incident


def flux(psi, x, mass, h=1e-3):
    """Im(psi* psi')/mass by central difference, in 1/nm."""
    return (np.conj(psi(x)) * (psi(x + h) - psi(x - h)) / (2 * h)).imag / mass


def split(inner_psi, s, kap):
    """Growing and decaying parts at the exit from psi there (=1) and s before it."""
    return np.linalg.solve([[1, 1], [np.exp(-kap * s), np.exp(kap * s)]],
                           [1, inner_psi])


kappa = np.sqrt(C * m_b * (offset - energy))
k1, k2 = np.sqrt(C * m_si * energy), np.sqrt(C * m_gate * (energy - gate_bottom))
g1, g2 = k1 * m_b / (kappa * m_si), k2 * m_b / (kappa * m_gate)

# Current law against the definition, for random complex amplitudes
rng = np.random.default_rng(4)
for _ in range(20):
    A, B = rng.normal(size=2) + 1j * rng.normal(size=2)
    x = rng.uniform(-0.4, 0.4)
    def both(z): return A * np.exp(kappa * z) + B * np.exp(-kappa * z)
    def alone(z): return B * np.exp(-kappa * z)
    def in_phase(z): return 0.7 * B * np.exp(kappa * z) + alone(z)
    scale = 2 * kappa / m_b * abs(A * B)
    law = 2 * kappa / m_b * (A * np.conj(B)).imag
    assert abs(flux(both, x, m_b) - law) < 1e-5 * scale
    assert abs(flux(alone, x, m_b)) < 1e-9 * abs(B)**2 * kappa / m_b
    assert abs(flux(in_phase, x, m_b)) < 1e-9 * abs(B)**2 * kappa / m_b

# A single evanescent wave can carry current along the interface
q = 1.3
def oblique(x, y): return np.exp(1j * q * y - kappa * x)
along = flux(lambda y: oblique(0.2, y), 0.5, m_b)
normal = flux(lambda x: oblique(x, 0.5), 0.2, m_b)
assert abs(along / (q / m_b * abs(oblique(0.2, 0.5))**2) - 1) < 1e-5
assert abs(normal) < 1e-9 * along

# Exit phase and transmission against direct integration, several thicknesses
def T_formula(width):
    return 4 * g1 * g2 / ((g1 + g2)**2
                          + (1 + g1**2) * (1 + g2**2) * np.sinh(kappa * width)**2)

for width in (0.5, 1.0, 2.0, 3.0):
    T_ode, _ = transmit([(width, offset, offset, m_b)])
    assert abs(T_ode / T_formula(width) - 1) < 1e-6
    s = 0.4 * width
    psi_s = march([(s, offset, offset, m_b)], energy, 1j * k2 / m_gate)[0]
    a, b = split(psi_s, s, kappa)
    assert abs(a / b - np.exp(2j * np.arctan(g2))) < 1e-6
    assert abs(2 * kappa / m_b * (a * np.conj(b)).imag / (k2 / m_gate) - 1) < 1e-6
T, t = transmit([(d, offset, offset, m_b)])
T_thick = 16 * g1 * g2 / ((1 + g1**2) * (1 + g2**2)) * np.exp(-2 * kappa * d)
assert abs(T_thick / T - 1) < 1e-3

# Insulating collectors: both waves present, ratio real, total reflection
walls = []
for v_wall, m_wall in ((3.0, 0.5), (2.0, 1.0)):
    k_wall = np.sqrt(C * m_wall * (v_wall - energy))
    wall_slope = -k_wall / m_wall
    psi_s = march([(0.8, offset, offset, m_b)], energy, wall_slope)[0]
    a_wall, b_wall = split(psi_s, 0.8, kappa)
    ratio = a_wall / b_wall
    rho = k_wall * m_b / (kappa * m_wall)
    psi, chi = march([(d, offset, offset, m_b)], energy, wall_slope)
    step = chi * m_si / (1j * k1)
    R_wall = abs((psi - step) / (psi + step))**2
    assert abs(ratio - (1 - rho) / (1 + rho)) < 1e-6
    assert abs(ratio) > 1e-3
    assert abs(ratio.imag) < 1e-8
    assert abs(R_wall - 1) < 1e-9
    walls.append((v_wall, m_wall, ratio.real, R_wall))

# Two-band model: evanescent eigenvectors and current from the velocity operator
gap, phi = 5.8, offset - energy
P = np.sqrt(gap / (C * m_b))
sx = np.array([[0, 1], [1, 0]])
ks, vecs = np.linalg.eig((sx @ np.diag([-phi, gap - phi]) / P).astype(complex))
m_two = m_b * (1 - phi / gap)
kappa_two = np.sqrt(C * m_two * phi)
assert np.allclose(sorted(ks.imag), [-kappa_two, kappa_two], atol=1e-9)
assert np.max(abs(ks.real)) < 1e-9
grow, decay = np.argmin(ks.imag), np.argmax(ks.imag)
A, B = 0.6 + 0.2j, -0.3 + 0.9j
part_A = A * vecs[:, grow] / vecs[0, grow] * np.exp(1j * ks[grow] * 0.3)
part_B = B * vecs[:, decay] / vecs[0, decay] * np.exp(1j * ks[decay] * 0.3)
def band_flux(w): return C * P * (np.conj(w[0]) * w[1]).real
law = 2 * kappa_two / m_two * (A * np.conj(B)).imag
assert abs(band_flux(part_A)) < 1e-9 and abs(band_flux(part_B)) < 1e-9
assert abs(band_flux(part_A + part_B) / law - 1) < 1e-9

# Lattice with first and second neighbour hopping: k has real and imaginary parts
h1, h2, E_chain = -1.0, 1.0, -3.0
roots = np.roots([h2, h1, -E_chain, h1, h2])
lam = roots[np.argmin(abs(roots))]
assert abs(lam) < 0.9 and abs(lam.imag) > 0.1
def bond_flux(f, n):
    hop = (h1 * np.conj(f(n + 1)) * f(n) + h2 * np.conj(f(n + 1)) * f(n - 1)
           + h2 * np.conj(f(n + 2)) * f(n))
    return 2 * hop.imag
partner = 1 / np.conj(lam)                           # wave at complex-conjugate k
assert np.min(abs(roots - partner)) < 1e-9
carried = []
for phase in (1, 1j):
    assert abs(bond_flux(lambda n: phase * lam**n, 0)) < 1e-9
    assert abs(bond_flux(lambda n: lam**n + phase * lam**(-n), 0)) < 1e-9
    pair = [bond_flux(lambda n: lam**n + phase * partner**n, n) for n in (0, 2)]
    assert abs(pair[0] - pair[1]) < 1e-9
    carried.append(pair[0])
assert np.hypot(*carried) > 0.1

# Worked example: amplitudes for unit incident amplitude
psi_s = march([(0.8, offset, offset, m_b)], energy, 1j * k2 / m_gate)[0]
a, b = t * split(psi_s, 0.8, kappa)
A0, B0 = a * np.exp(-kappa * d), b * np.exp(kappa * d)
theta = np.angle(A0 / B0)
to_amp = const.e * beam_density * SPEED / 1e4         # to A/cm^2
J_pair = to_amp * 2 * kappa / m_b * (A0 * np.conj(B0)).imag
J_in = to_amp * k1 / m_si
assert abs(J_pair / (J_in * T) - 1) < 1e-5

def J_at(phase):
    def wave(x): return (abs(A0) * np.exp(1j * phase + kappa * x)
                         + abs(B0) * np.exp(-kappa * x))
    return to_amp * flux(wave, d / 2, m_b)

assert abs(J_at(theta) / J_pair - 1) < 1e-5

# Sizes of neglected effects, each as a factor on T
kT = const.k * 300 / const.e
hf = (d, offset, offset, m_b)
T_layer = transmit([(0.5, 3.1, 3.1, 0.5), hf])[0]
T_band = transmit([(d, offset, offset, m_two)])[0]
field = 1.0                                          # MV/cm; 1 MV/cm = 0.1 V/nm
drop = 0.1 * field * d
T_field = transmit([(d, offset, offset - drop, m_b)], bottom=gate_bottom - drop)[0]
eps_opt = 4.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_opt * d * 1e-9)
image = coulomb * np.log(2)
n = np.arange(1, 200001)
assert abs(coulomb * np.sum((-1.0)**(n + 1) / n) / image - 1) < 1e-5
T_image = transmit([(d, offset - image, offset - image, m_b)])[0]
T_valley = transmit([hf], m_in=0.19)[0]
T_mass = transmit([(d, offset, offset, 0.15)])[0]
T_warm = transmit([hf], E=energy + kT)[0]
T_half = transmit([(d / 2, offset, offset, m_b)])[0]
blocked = 1 / (1 + np.exp(0.2 / kT))

print(f"electron energy above Si edge: {energy:.2f} eV")
print(f"barrier offset: {offset:.2f} eV; thickness: {d:.1f} nm")
print(f"masses Si, barrier, gate: {m_si}, {m_b}, {m_gate} m0")
print(f"gate band bottom: {gate_bottom:.1f} eV")
print(f"k1 = {k1:.3f} 1/nm, k2 = {k2:.3f} 1/nm")
print(f"kappa = {kappa:.3f} 1/nm, kappa d = {kappa*d:.3f}")
print(f"gamma1 = {g1:.4f}, gamma2 = {g2:.4f}")
print(f"phase of A/B = {np.degrees(theta):.2f} degrees")
print(f"exit |growing|, |decaying| = {abs(a):.3e}, {abs(b):.3e}")
print(f"entrance |A|, |B| = {abs(A0):.3e}, {abs(B0):.3e}")
print(f"entrance |A/B| = {abs(A0/B0):.3e}")
print(f"entrance density, both/decaying only - 1 = {abs(1+A0/B0)**2-1:.2e}")
print(f"exit density, both/decaying only = {abs(1+a/b)**2:.3f}")
print(f"T by integration = {T:.4e}")
print(f"T closed form = {T_formula(d):.4e}")
print(f"T thick limit = {T_thick:.4e}")
print(f"beam density = {beam_density/1e6:.1e} 1/cm3")
print(f"beam speed in Si = {SPEED*k1/m_si:.3e} m/s")
print(f"incident current density = {J_in:.3e} A/cm2")
print(f"tunnel current density = {J_pair:.1f} A/cm2")
print("same amplitudes, other phases:")
for deg in (0, 30, 90, 180, 270):
    J_deg = round(float(J_at(np.radians(deg))), 1) + 0.0
    print(f"  phase {deg:3d} deg: J = {J_deg:.1f} A/cm2")
print("insulating collectors (band edge, mass):")
for v_wall, m_wall, ratio, R_wall in walls:
    print(f"  {v_wall} eV, {m_wall} m0: exit A/B = {ratio:.4f}, R = {R_wall:.6f}")
print("neglected effects, factor on T:")
print(f"  0.5 nm SiO2 (3.1 eV, 0.5 m0): {T_layer/T:.2e}")
print(f"  current with that layer: {J_in*T_layer:.2f} A/cm2")
print(f"  two-band dispersion, gap {gap} eV: {T_band/T:.2f}")
print(f"  two-band kappa = {kappa_two:.3f} 1/nm, mass {m_two:.3f} m0")
print(f"  field {field:.0f} MV/cm (drop {drop:.2f} V): {T_field/T:.2f}")
print(f"  drop at rough breakdown, 5 MV/cm: {0.1*5*d:.1f} V")
print(f"  image lowering {image:.3f} eV (eps {eps_opt:.0f}): {T_image/T:.2f}")
print(f"  Si valleys with mass 0.19 m0: {T_valley/T:.2f}")
print(f"  barrier mass 0.15 m0: {T_mass/T:.2f}")
print(f"  energy higher by kT = {kT:.4f} eV (300 K): {T_warm/T:.2f}")
print(f"gate occupation, Fermi level 0.2 eV lower: {blocked:.1e}")
print(f"T for half thickness = {T_half:.2e}")
print(f"trap-served area fraction that rivals T: {T/T_half:.1e}")
print("finished without a failed check")
```

Printed output:

```
electron energy above Si edge: 0.10 eV
barrier offset: 1.50 eV; thickness: 2.0 nm
masses Si, barrier, gate: 0.92, 0.2, 1.0 m0
gate band bottom: -4.9 eV
k1 = 1.554 1/nm, k2 = 11.456 1/nm
kappa = 2.711 1/nm, kappa d = 5.422
gamma1 = 0.1246, gamma2 = 0.8452
phase of A/B = 80.41 degrees
exit |growing|, |decaying| = 1.093e-03, 1.093e-03
entrance |A|, |B| = 4.829e-06, 2.473e-01
entrance |A/B| = 1.953e-05
entrance density, both/decaying only - 1 = 6.51e-06
exit density, both/decaying only = 2.333
T by integration = 1.8901e-05
T closed form = 1.8901e-05
T thick limit = 1.8901e-05
beam density = 1.0e+19 1/cm3
beam speed in Si = 1.955e+05 m/s
incident current density = 3.133e+07 A/cm2
tunnel current density = 592.1 A/cm2
same amplitudes, other phases:
  phase   0 deg: J = 0.0 A/cm2
  phase  30 deg: J = 300.3 A/cm2
  phase  90 deg: J = 600.5 A/cm2
  phase 180 deg: J = 0.0 A/cm2
  phase 270 deg: J = -600.5 A/cm2
insulating collectors (band edge, mass):
  3.0 eV, 0.5 m0: exit A/B = 0.0470, R = 1.000000
  2.0 eV, 1.0 m0: exit A/B = 0.3149, R = 1.000000
neglected effects, factor on T:
  0.5 nm SiO2 (3.1 eV, 0.5 m0): 2.03e-03
  current with that layer: 1.20 A/cm2
  two-band dispersion, gap 5.8 eV: 3.43
  two-band kappa = 2.361 1/nm, mass 0.152 m0
  field 1 MV/cm (drop 0.20 V): 1.51
  drop at rough breakdown, 5 MV/cm: 1.0 V
  image lowering 0.125 eV (eps 4): 1.73
  Si valleys with mass 0.19 m0: 2.08
  barrier mass 0.15 m0: 3.59
  energy higher by kT = 0.0259 eV (300 K): 1.25
gate occupation, Fermi level 0.2 eV lower: 4.4e-04
T for half thickness = 4.27e-03
trap-served area fraction that rivals T: 4.4e-03
finished without a failed check
```
